# Stirling series with remainder bound

## Statement

Let $z$ be real and positive, and let $\ln$ be the natural logarithm. The Bernoulli polynomials $B_m(x)$ are defined by

$$\frac{t\,e^{xt}}{e^t-1}=\sum_{m=0}^{\infty}B_m(x)\frac{t^m}{m!},\qquad |t|<2\pi,$$

and the Bernoulli numbers by $B_m=B_m(0)$. Thus $B_2=1/6$, $B_4=-1/30$, $B_6=1/42$, $B_8=-1/30$ and $B_{10}=5/66$. They are related to the Riemann zeta function by Euler's formula

$$B_{2k}=(-1)^{k-1}\frac{2\,(2k)!}{(2\pi)^{2k}}\,\zeta(2k),\qquad k\ge1. \tag{1}$$

Define the function $\mu(z)$ by

$$\ln\Gamma(z)=\left(z-\tfrac12\right)\ln z-z+\tfrac12\ln 2\pi+\mu(z), \tag{2}$$

and define the terms, partial sums and remainders

$$T_k(z)=\frac{B_{2k}}{2k(2k-1)\,z^{2k-1}},\qquad \sigma_N(z)=\sum_{k=1}^{N}T_k(z),\qquad R_N(z)=\mu(z)-\sigma_N(z), \tag{3}$$

with $\sigma_0=0$.

**Theorem.** For every real $z>0$ and every $N=0,1,2,\dots$, the remainder has the sign of the first omitted term and is smaller in magnitude:

$$R_N(z)=\theta_N(z)\,T_{N+1}(z),\qquad 0<\theta_N(z)<1. \tag{4}$$

By (1) the terms alternate in sign, so $\mu(z)$ lies strictly between any two consecutive partial sums. At fixed $N$, (4) gives $R_N=O(z^{-2N-1})$ as $z\to\infty$, which is the meaning of the sign $\sim$ in the Stirling series

$$\ln\Gamma(z)\sim\left(z-\tfrac12\right)\ln z-z+\tfrac12\ln2\pi+\frac1{12z}-\frac1{360z^3}+\frac1{1260z^5}-\frac1{1680z^7}+\cdots \tag{5}$$

**Factorial form.** For a positive integer $n$, the relation $n!=n\,\Gamma(n)$ turns (2) into $n!=\sqrt{2\pi n}\,(n/e)^n e^{\mu(n)}$. As $n\to\infty$,

$$n!=\sqrt{2\pi n}\left(\frac ne\right)^n\left[1+\frac1{12n}+\frac1{288n^2}-\frac{139}{30\cdot12^3\,n^3}+O(n^{-4})\right]. \tag{6}$$

The bound (4) belongs to the logarithmic series (5). It passes to the factorial by exponentiation of the partial sums: the square bracket in (6) lies between $e^{\sigma_N(n)}$ and $e^{\sigma_{N+1}(n)}$ for every $N$.

## First derivation: Euler–Maclaurin summation

The starting point is Gauss's limit,

$$\Gamma(z)=\lim_{M\to\infty}\frac{M!\,M^z}{z(z+1)\cdots(z+M)},\qquad z>0. \tag{7}$$

The logarithm of the denominator is a sum, which will be compared with an integral.

### Replacing the sum by an integral

Let $P_m(x)=B_m(x-\lfloor x\rfloor)$ be the periodic Bernoulli functions. The generating function gives $B_m'(x)=mB_{m-1}(x)$, $B_m(1)=B_m(0)$ for $m\ge2$, and $B_m=0$ for odd $m\ge3$. Hence for $m\ge2$ the function $P_m$ is bounded and continuous, equals $B_m$ at the integers, and obeys $P_m'=mP_{m-1}$ between them. On the interval $j<x<j+1$, with $j$ an integer, $P_1(x)=x-j-\tfrac12$.

For a continuously differentiable function $f$, integration by parts gives

$$\int_j^{j+1}P_1(x)f'(x)\,dx=\frac{f(j)+f(j+1)}2-\int_j^{j+1}f(x)\,dx .$$

Take $f(x)=\ln(z+x)$ and add these identities for $j=0,\dots,M-1$. The integral of $f$ from $0$ to $M$ is $(z+M)\ln(z+M)-z\ln z-M$. Supplying the missing halves of the two end terms gives

$$\sum_{j=0}^{M}\ln(z+j)=\left(z+M+\tfrac12\right)\ln(z+M)-\left(z-\tfrac12\right)\ln z-M+\int_0^M\frac{P_1(x)}{z+x}\,dx. \tag{8}$$

To show that the last integral converges as $M\to\infty$, put $Q(x)=\tfrac12[B_2-P_2(x)]$. This equals $\tfrac12y(1-y)$, where $y$ is the fractional part of $x$. It vanishes at the integers, lies between $0$ and $1/8$, and has the derivative $-P_1$. Integration by parts therefore leaves no boundary terms, and

$$J(z)\equiv-\int_0^\infty\frac{P_1(x)}{z+x}\,dx=\int_0^\infty\frac{Q(x)}{(z+x)^2}\,dx,\qquad 0<J(z)<\frac1{8z}. \tag{9}$$

### Taking the limit

Equation (8) with $z=1$, and with $M-1$ in place of $M$, reads

$$\ln M!=\left(M+\tfrac12\right)\ln M-M+C+o(1),\qquad C=1-J(1), \tag{10}$$

where $o(1)$ tends to zero as $M\to\infty$. By (8) and (10), the logarithm of the fraction in (7) is

$$\left(z-\tfrac12\right)\ln z-\left(M+z+\tfrac12\right)\ln\left(1+\frac zM\right)+C+J(z)+o(1).$$

The second term, with its sign, tends to $-z$. Therefore

$$\ln\Gamma(z)=\left(z-\tfrac12\right)\ln z-z+C+J(z). \tag{11}$$

### Fixing the constant

Wallis's product for $\pi$, written with factorials, is

$$\lim_{M\to\infty}\frac{2^{2M}(M!)^2}{(2M)!\,\sqrt M}=\sqrt\pi .$$

Insert (10) for both $M!$ and $(2M)!$. The exponentials and the powers of $M$ cancel, and the limit on the left becomes $e^{2C}/(\sqrt2\,e^{C})=e^C/\sqrt2$. So $e^C=\sqrt{2\pi}$, and comparison of (11) with (2) shows that $\mu(z)=J(z)$.

### Generating the series

Define

$$I_N(z)=-\frac1{2N+1}\int_0^\infty\frac{P_{2N+1}(x)}{(z+x)^{2N+1}}\,dx,$$

so that $I_0=J=\mu$. Integrate by parts with $P_{2N+1}=P_{2N+2}'/(2N+2)$. The boundary term at infinity vanishes because $P_{2N+2}$ is bounded. The one at $x=0$ is $B_{2N+2}/[(2N+2)(2N+1)z^{2N+1}]$, which is $T_{N+1}$. Thus

$$I_N=T_{N+1}-\frac1{2N+2}\int_0^\infty\frac{P_{2N+2}(x)}{(z+x)^{2N+2}}\,dx. \tag{12}$$

A second integration by parts, with $P_{2N+2}=P_{2N+3}'/(2N+3)$, has no boundary term because $B_{2N+3}=0$. It turns the last term of (12), with its sign, into $I_{N+1}$. Hence $I_N=T_{N+1}+I_{N+1}$, and by induction $I_N=R_N$ for every $N$.

The term $T_{N+1}$ is itself the integral of $B_{2N+2}/[(2N+2)(z+x)^{2N+2}]$ over $x>0$. The two parts of (12) therefore combine into

$$R_N(z)=\frac1{2N+2}\int_0^\infty\frac{B_{2N+2}-P_{2N+2}(x)}{(z+x)^{2N+2}}\,dx. \tag{13}$$

### Bounding the remainder

For $k\ge1$ the function $P_{2k}$ has the absolutely convergent Fourier series

$$P_{2k}(x)=(-1)^{k-1}\frac{2\,(2k)!}{(2\pi)^{2k}}\sum_{m=1}^\infty\frac{\cos2\pi mx}{m^{2k}},$$

whose value at $x=0$ is (1). Subtraction gives

$$B_{2k}-P_{2k}(x)=(-1)^{k-1}\frac{2\,(2k)!}{(2\pi)^{2k}}\sum_{m=1}^\infty\frac{1-\cos2\pi mx}{m^{2k}} .$$

The sum on the right is positive whenever $x$ is not an integer. With $k=N+1$, the numerator in (13) thus has the sign $(-1)^N$, while the denominator is positive for $z>0$. So $R_N$ has the sign $(-1)^N$, which is also the sign of $T_{N+1}$.

The next remainder $R_{N+1}$ has the opposite sign, and $R_N-R_{N+1}=T_{N+1}$ by (3). It follows that

$$|R_N|+|R_{N+1}|=|T_{N+1}|.$$

Both terms on the left are positive, so $0<|R_N|<|T_{N+1}|$. This proves (4).

Finally, (4) with $N=2$ gives $\mu(n)=1/(12n)-1/(360n^3)+O(n^{-5})$. Expansion of the exponential gives

$$e^{\mu(n)}=1+\frac1{12n}+\frac1{2\cdot12^2\,n^2}+\left(\frac1{6\cdot12^3}-\frac1{360}\right)\frac1{n^3}+O(n^{-4}),$$

which is the square bracket of (6).

## Second derivation: Laplace's method and a Laplace transform

The starting point is Euler's integral,

$$\Gamma(z+1)=\int_0^\infty t^ze^{-t}\,dt, \tag{14}$$

together with the recurrence $\Gamma(z+1)=z\,\Gamma(z)$, which follows from it by integration by parts. No result of the first derivation is used.

### Rescaling the movable maximum

The integrand of (14) has its maximum at $t=z$, which moves as $z$ grows. The substitution $t=zs$ fixes the maximum at $s=1$:

$$\Gamma(z+1)=z^{z+1}e^{-z}\int_0^\infty e^{-z(s-1-\ln s)}\,ds .$$

The function $s-1-\ln s$ falls from $+\infty$ to zero on $0<s\le1$ and then rises to $+\infty$. Define $u$ by

$$\tfrac12u^2=s-1-\ln s,$$

giving $u$ the sign of $s-1$. This maps $s>0$ monotonically onto the real line. Near $s=1$, $u$ is an analytic function of $s$ with unit slope, so the inverse $s(u)$ is analytic near $u=0$. By (2) and the recurrence, $\Gamma(z+1)=\sqrt{2\pi}\,z^{z+1/2}e^{-z}e^{\mu(z)}$, and therefore

$$e^{\mu(z)}=\sqrt{\frac z{2\pi}}\int_{-\infty}^{\infty}e^{-zu^2/2}\,s'(u)\,du. \tag{15}$$

Differentiating the definition of $u$ gives $(s-1)s'=us$. Insert $s=1+\sum_{m\ge1}a_mu^m$ with $a_1=1$ and compare the coefficients of $u^m$:

$$(m+1)\,a_m=a_{m-1}-\sum_{j=2}^{m-1}j\,a_j\,a_{m+1-j},\qquad m\ge2,$$

where the sum is empty for $m=2$. The successive solutions give

$$s=1+u+\frac{u^2}3+\frac{u^3}{36}-\frac{u^4}{270}+\frac{u^5}{4320}+\frac{u^6}{17010}-\frac{139\,u^7}{5443200}+\cdots$$

The derivative $s'=u+u/(s-1)$ is continuous and grows at most linearly in $|u|$. It therefore differs from its Taylor polynomial of degree seven by no more than $Ku^8$ on the whole real line, for some constant $K$. Under the normalised Gaussian weight in (15), odd powers of $u$ average to zero and $u^{2k}$ averages to $(2k-1)!!/z^k$. The term $Ku^8$ thus contributes $O(z^{-4})$, and

$$e^{\mu(z)}=1+\frac{3a_3}z+\frac{15a_5}{z^2}+\frac{105a_7}{z^3}+O(z^{-4}). \tag{16}$$

The three coefficients are $1/12$, $1/288$ and $-139/(30\cdot12^3)$, which proves (6). Equation (16) also shows that $\mu(z)\to0$ as $z\to\infty$. This limit is the boundary condition for the next step.

### Solving the recurrence

Insert (2) into $\ln\Gamma(z+1)=\ln z+\ln\Gamma(z)$. The result is the difference equation

$$\mu(z)-\mu(z+1)=D(z),\qquad D(z)=\left(z+\tfrac12\right)\ln\left(1+\frac1z\right)-1. \tag{17}$$

Both $D$ and $D'$ vanish at infinity. The second derivative is rational, and each of its terms is an elementary Laplace transform:

$$D''(z)=\frac1{z+1}-\frac1z+\frac1{2z^2}+\frac1{2(z+1)^2}=\int_0^\infty\left[e^{-t}-1+\frac t2\left(1+e^{-t}\right)\right]e^{-zt}\,dt .$$

The square bracket equals $t^2(1-e^{-t})\,g(t)$, where

$$g(t)=\frac1t\left(\frac1{e^t-1}-\frac1t+\frac12\right)=\frac1{2t}\coth\frac t2-\frac1{t^2}.$$

The partial-fraction expansion of the hyperbolic cotangent gives

$$g(t)=\sum_{m=1}^\infty\frac2{t^2+c_m^2},\qquad c_m=2\pi m. \tag{18}$$

For real $t$ this shows that $0<g(t)\le2\zeta(2)/(2\pi)^2=1/12$.

Now integrate $D''$ twice from $z$ to infinity. The integrand is positive, so Tonelli's theorem allows the order of integration to be exchanged. Each integration divides the integrand by $t$, and the two minus signs from the lower limits cancel:

$$D(z)=\int_0^\infty\left(1-e^{-t}\right)g(t)\,e^{-zt}\,dt .$$

Add (17) at the arguments $z,z+1,\dots,z+M-1$. Both sides telescope, leaving

$$\mu(z)-\mu(z+M)=\int_0^\infty\left(1-e^{-Mt}\right)g(t)\,e^{-zt}\,dt .$$

As $M\to\infty$, $\mu(z+M)$ tends to zero by (16). The part of the integral that contains $e^{-Mt}$ is at most $1/[12(z+M)]$ in magnitude and also tends to zero. What remains is Binet's formula,

$$\mu(z)=\int_0^\infty g(t)\,e^{-zt}\,dt,\qquad z>0. \tag{19}$$

### Expanding the kernel with its remainder

For real $t$ and $c>0$, the finite geometric sum gives

$$\frac1{t^2+c^2}=\sum_{k=1}^N\frac{(-1)^{k-1}t^{2k-2}}{c^{2k}}+\frac{(-1)^Nt^{2N}}{c^{2N}(t^2+c^2)} .$$

Apply this to each term of (18). By (1), $2(-1)^{k-1}\sum_m c_m^{-2k}=B_{2k}/(2k)!$, so

$$g(t)=\sum_{k=1}^N\frac{B_{2k}}{(2k)!}\,t^{2k-2}+(-1)^N\sum_{m=1}^\infty\frac{2\,t^{2N}}{c_m^{2N}(t^2+c_m^2)} .$$

The Laplace transform of $t^{2k-2}$ is $(2k-2)!/z^{2k-1}$. In (19) the $k$th term of the finite sum therefore yields $T_k(z)$, and the rest is

$$R_N(z)=(-1)^N\int_0^\infty\sum_{m=1}^\infty\frac{2\,t^{2N}e^{-zt}}{c_m^{2N+2}}\cdot\frac{c_m^2}{t^2+c_m^2}\,dt. \tag{20}$$

If the last factor is replaced by one, the right side becomes

$$(-1)^N\frac{2\,(2N)!\,\zeta(2N+2)}{(2\pi)^{2N+2}\,z^{2N+1}}=T_{N+1}(z).$$

Consequently $\theta_N=R_N/T_{N+1}$ is the mean of $c_m^2/(t^2+c_m^2)$ over $t$ and $m$, taken with the positive weight $t^{2N}e^{-zt}c_m^{-2N-2}$. That factor lies strictly between zero and one for every $t>0$, and so does its mean. This proves (4) a second time.

## What each route assumes

Both routes take $z$ real and positive and $N$ finite, and both use Euler's formula (1). Neither requires $z$ to be large for (4), or the infinite series to converge. Their conclusions concern the same function by the theorem that Gauss's limit and Euler's integral agree for $z>0$.

| Ingredient | First route | Second route |
|---|---|---|
| Definition of $\Gamma$ | Gauss's limit (7) | Euler's integral (14) |
| Source of $\sqrt{2\pi}$ | Wallis's product | Gaussian integral at the maximum |
| Source of $B_{2k}$ | Boundary terms of integrations by parts | Sums over the poles $t=\pm ic_m$ of $g$ |
| Expansion taken as known | Fourier series of $P_{2k}$ | Partial fractions of $\coth$ |
| Reason for the bound | Consecutive remainders have opposite signs | $\theta_N$ is a mean of numbers between zero and one |
| Origin of (6) | Exponentiation of (5) | Gaussian moments |

**The first route** needs the summand $\ln(z+x)$ to be smooth on $x\ge0$, with derivatives that decay at infinity. For the bound it needs the even derivatives to share one fixed sign, which is the positivity of the factor $(z+x)^{-2N-2}$ in (13).

For complex $z=re^{i\varphi}$ with $|\varphi|<\pi$ that positivity is lost, but the integral (13) is still analytic in $z$. Take the principal branch of $\ln z$ and continue $\ln\Gamma$ from the positive axis. The identity theorem then extends (13) to this cut plane. Since

$$|z+x|^2=(r+x)^2\cos^2\frac\varphi2+(r-x)^2\sin^2\frac\varphi2\ge(r+x)^2\cos^2\frac\varphi2,$$

and the numerator of (13) has a fixed sign, the bound becomes

$$|R_N(z)|<\frac{|T_{N+1}(r)|}{\cos^{2N+2}(\varphi/2)} .$$

**The second route** needs a single maximum with nonzero curvature, and a growth bound on $s'(u)$, to obtain (16). That step gives an order estimate with an unspecified constant. The bound (4) requires the recurrence and the positivity of the weight in (20) as well. The recurrence (17) leaves a function of period one undetermined, and the limit $\mu\to0$ from (16) removes it.

For complex $z$, the integral (20) converges and is analytic in the half-plane $\operatorname{Re}z>0$. There $|e^{-zt}|=e^{-t\operatorname{Re}z}$, so this route gives $|R_N(z)|<|T_{N+1}(\operatorname{Re}z)|$.

## Consequences

### Divergence of the series

Equations (1) and (3) give

$$\left|\frac{T_{k+1}}{T_k}\right|=\frac{2k(2k-1)}{(2\pi z)^2}\,\frac{\zeta(2k+2)}{\zeta(2k)} .$$

The ratio of zeta functions is less than one and tends to one. The terms therefore decrease while $k\le\pi z$, but eventually grow without limit, and the series diverges for every $z>0$. The bound (4) holds at every order nevertheless. At $z=1$, where $\mu=1-\tfrac12\ln2\pi$, the values are:

| $N$ | $R_N(1)$ | $T_{N+1}(1)$ | $\theta_N(1)$ |
|---|---|---|---|
| 0 | 0.08106 | 0.08333 | 0.973 |
| 1 | −0.002272 | −0.002778 | 0.818 |
| 2 | 5.059 × 10⁻⁴ | 7.937 × 10⁻⁴ | 0.637 |
| 3 | −2.877 × 10⁻⁴ | −5.952 × 10⁻⁴ | 0.483 |
| 4 | 3.075 × 10⁻⁴ | 8.418 × 10⁻⁴ | 0.365 |

The magnitude of the remainder falls up to $N=3$ and rises at $N=4$.

The rule of the first omitted term does not carry over to the power series in (6). If that series is cut after its leading term at $n=1$, the remainder is $e/\sqrt{2\pi}-1$, or 0.08444, which exceeds the first omitted term $1/12$.

### Peak Franck–Condon weight of a model defect

Consider a model vacancy centre in a gate oxide, with one electronic transition coupled to one harmonic mode. The mode has the same angular frequency $\omega$ in both electronic states, and its minimum shifts by $\Delta$ in the mass-weighted coordinate. The Huang–Rhys factor is $S=\omega\Delta^2/(2\hbar)$. Take zero temperature and a transition moment independent of the coordinate.

The weight $w_n$ of the line that creates $n$ phonons is the squared overlap of the initial vibrational ground state with level $n$ of the final oscillator. Because of the shift, the initial state is an eigenstate of the final oscillator's annihilation operator, with an eigenvalue of modulus $\sqrt S$. Hence $w_{n+1}/w_n=S/(n+1)$, and normalisation gives the Poisson weights

$$w_n=e^{-S}\frac{S^n}{n!}=\frac1{\sqrt{2\pi n}}\exp\left[n-S+n\ln\frac Sn-\mu(n)\right],$$

where the second form holds for $n\ge1$. For a positive integer $S$, the ratio of successive weights shows that the lines $n=S-1$ and $n=S$ share the largest weight,

$$w_S=\frac{e^{-\mu(S)}}{\sqrt{2\pi S}} .$$

Define the approximations $W_N=e^{-\sigma_N(S)}/\sqrt{2\pi S}$. Then $\ln(W_N/w_S)=R_N(S)$. By (4), $W_N$ is an upper bound for even $N$ and a lower bound for odd $N$, and its logarithmic error is smaller in magnitude than $T_{N+1}(S)$.

For an assumed Huang–Rhys factor of 20, direct evaluation with the factorial gives the model a peak weight of 0.088835317392. The approximations are:

| $N$ | $W_N$ | $\ln(W_N/w_S)$ | $T_{N+1}(S)$ |
|---|---|---|---|
| 0 | 0.089206205808 | 0.0041663 | 0.0041667 |
| 1 | 0.088835286568 | −3.4697 × 10⁻⁷ | −3.4722 × 10⁻⁷ |
| 2 | 0.088835317414 | 2.476 × 10⁻¹⁰ | 2.480 × 10⁻¹⁰ |

The leading approximation $1/\sqrt{2\pi S}$ exceeds the peak weight by 0.418 per cent. The next two enclose it, $W_1<w_S<W_2$, in an interval whose relative width $W_2/W_1-1=e^{1/(360S^3)}-1$ is 3.47 × 10⁻⁷.